# Oxygen Sites Without a Dopant Neighbour in Randomly Doped Fluorite: a program that tests the result

```python
"""Oxygen sites without a dopant neighbour in randomly doped fluorite.

Result under test: f0 = (1 - x)**4, which is 0.4096 at x = 0.20.
x  : fraction of cation sites that hold a dopant
f0 : fraction of oxygen sites (filled or vacant) with no dopant among
     their nearest cations
v  : fraction of oxygen sites vacant, for trivalent dopants in MO2
W  : energy of a nearest-neighbour dopant pair; w = W/(k T)
First-order effect of W: f = f0 * (1 - 6 x**2 w).
Lengths inside the lattice code are in units of a quarter cell edge.
"""
from fractions import Fraction
from itertools import combinations, product
from math import comb, sqrt
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge

rng = np.random.default_rng(12345)


def build_fluorite(cells):
    """Squared periodic distances, oxygen-cation and cation-cation."""
    box = 4 * cells
    corners = 4 * np.array(list(product(range(cells), repeat=3)))
    fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    cube = np.array(list(product((1, 3), repeat=3)))
    cations = (corners[:, None] + fcc).reshape(-1, 3)
    oxygens = (corners[:, None] + cube).reshape(-1, 3)

    def squared(p, q):
        d = np.abs(p[:, None] - q[None])
        d = np.minimum(d, box - d)
        return (d**2).sum(axis=2)

    return squared(oxygens, cations), squared(cations, cations)


def neighbour_table(is_neighbour):
    """Rows of neighbour indices; all rows must have equal length."""
    number = is_neighbour.sum(axis=1)
    assert np.all(number == number[0])
    return np.nonzero(is_neighbour)[1].reshape(len(number), number[0])


# Geometry from distances alone
d2_oc, d2_cc = build_fluorite(5)
shells = np.unique(d2_oc)
near_oxygen = neighbour_table(d2_oc == shells[0])
cation_shell = np.unique(d2_cc)[1]
near_cation = neighbour_table(d2_cc == cation_shell)
n_oxygen, n_cation = d2_oc.shape
assert near_oxygen.shape[1] == 4
for group in near_oxygen:
    for p, q in combinations(group, 2):
        assert d2_cc[p, q] == cation_shell
cell_edge = 0.54  # nm, rough value for doped ceria
distance_1 = cell_edge * sqrt(shells[0]) / 4
distance_2 = cell_edge * sqrt(shells[1]) / 4
assert abs(distance_1 - sqrt(3) * cell_edge / 4) < 1e-12
assert abs(distance_2 - sqrt(11) * cell_edge / 4) < 1e-12

# Every placement of 4 dopants on 32 cation sites
small_oc, _ = build_fluorite(2)
small_near = neighbour_table(small_oc == small_oc.min())
placements = np.array(list(combinations(range(32), 4)))
small_occ = np.zeros((len(placements), 32), dtype=bool)
small_occ[np.arange(len(placements))[:, None], placements] = True
free_total = int((~small_occ[:, small_near].any(axis=2)).sum())
enumerated = Fraction(free_total, len(placements) * len(small_near))
assert enumerated == Fraction(comb(28, 4), comb(32, 4))

# Random occupation against the binomial distribution
x = 0.20
f0 = (1 - x)**4
binomial = np.array([comb(4, n) * x**n * (1 - x)**(4 - n)
                     for n in range(5)])
n_crystals = 3000
random_occ = (rng.random((n_crystals, n_cation)) < x).astype(np.int8)
counts = random_occ[:, near_oxygen].sum(axis=2)
sampled = np.bincount(counts.ravel(), minlength=5) / counts.size
assert np.all(np.abs(sampled - binomial) < 0.005)
assert abs(counts.mean() - 4 * x) < 0.01

# Crystals with exactly the stated number of dopants
n_dopant = round(x * n_cation)
n_host = n_cation - n_dopant
f_finite = comb(n_host, 4) / comb(n_cation, 4)
rows = np.arange(n_crystals)


def fixed_composition():
    order = rng.permuted(np.tile(np.arange(n_cation), (n_crystals, 1)),
                         axis=1)
    dopants = order[:, :n_dopant].copy()
    hosts = order[:, n_dopant:].copy()
    occ = np.zeros((n_crystals, n_cation), dtype=np.int8)
    occ[rows[:, None], dopants] = 1
    return occ, dopants, hosts


def free_fraction(occ):
    return float((occ[:, near_oxygen].sum(axis=2) == 0).mean())


# Vacancies: one per two dopants, removed from explicit crystals
occ, _, _ = fixed_composition()
assert abs(free_fraction(occ) - f_finite) < 0.002
counts = occ[:, near_oxygen].sum(axis=2)
n_vacant = n_dopant // 2
v = x / 4
assert abs(n_vacant / n_oxygen - v) < 1e-12
ion_upper = f0 / (1 - v)
ion_lower = (f0 - v) / (1 - v)
ordered = np.sort(counts, axis=1)
beside_dopants = (ordered[:, :-n_vacant] == 0).mean()
away_from_dopants = (ordered[:, n_vacant:] == 0).mean()
shuffled = rng.permuted(counts, axis=1)
vacancies_random = (shuffled[:, n_vacant:] == 0).mean()
assert abs(beside_dopants - ion_upper) < 0.004
assert abs(away_from_dopants - ion_lower) < 0.004
assert abs(vacancies_random - f0) < 0.004


def equilibrium_free_fraction(w, steps=1600):
    """Metropolis exchange of a random dopant with a random host.

    Returned value is scaled towards a large crystal by the factor for
    random dopants, which is only approximate when w is not zero.
    """
    occ, dopants, hosts = fixed_composition()
    halfway = None
    for step in range(steps):
        i = rng.integers(n_dopant, size=n_crystals)
        j = rng.integers(n_host, size=n_crystals)
        old, new = dopants[rows, i], hosts[rows, j]
        occ[rows, old] = 0
        pairs_old = occ[rows[:, None], near_cation[old]].sum(axis=1)
        pairs_new = occ[rows[:, None], near_cation[new]].sum(axis=1)
        change = pairs_new.astype(float) - pairs_old
        accept = rng.random(n_crystals) < np.exp(-w * change)
        final = np.where(accept, new, old)
        occ[rows, final] = 1
        dopants[rows, i] = final
        hosts[rows, j] = np.where(accept, old, new)
        if step == steps // 2:
            halfway = free_fraction(occ)
    result = free_fraction(occ)
    assert abs(result - halfway) < 0.003  # little drift in second half
    return result * f0 / f_finite


# Slope at weak interaction; tolerance covers noise and finite size
w_weak = 0.1
slope_mc = (equilibrium_free_fraction(w_weak)
            - equilibrium_free_fraction(-w_weak)) / (2 * w_weak * f0)
slope_formula = -6 * x**2
assert abs(slope_mc - slope_formula) < 0.03

# Trial interaction for the example
pair_energy = 0.03      # eV
freeze_temperature = 1500.0  # K
thermal_energy = k_boltzmann * freeze_temperature / e_charge
w_trial = pair_energy / thermal_energy
repel_linear = f0 * (1 - 6 * x**2 * w_trial)
attract_linear = f0 * (1 + 6 * x**2 * w_trial)
repel_mc = equilibrium_free_fraction(w_trial)
attract_mc = equilibrium_free_fraction(-w_trial)
assert repel_mc < f0 < attract_mc
assert abs(repel_mc - repel_linear) < 0.01
assert abs(attract_mc - attract_linear) < 0.01

# Oxide mole fraction converted by counting cations in 100 formula units
oxide_percent = 20
dopants_counted = 2 * oxide_percent
hosts_counted = 100 - oxide_percent
x_oxide = dopants_counted / (dopants_counted + hosts_counted)
m = oxide_percent / 100
assert abs(x_oxide - 2 * m / (1 + m)) < 1e-12

print(f"Cell edge, rough input: {cell_edge:.2f} nm")
print(f"Nearest cations per oxygen site: {near_oxygen.shape[1]}")
print(f"Nearest oxygen-cation distance: {distance_1:.3f} nm")
print(f"Next oxygen-cation distance: {distance_2:.3f} nm")
print(f"Dopant fraction of cations x: {x:.2f}")
print(f"Dopant-free fraction f0, large crystal: {f0:.4f}")
print("Enumeration, 4 dopants on 32 cations:")
print(f"  placements: {len(placements)}")
print(f"  dopant-free fraction: {float(enumerated):.4f}")
print(f"  large-crystal formula at x = 1/8: {(1 - 4 / 32)**4:.4f}")
print(f"Finite crystal, {n_dopant} dopants on {n_cation} cations: "
      f"{f_finite:.4f}")
print("Dopant neighbours n, binomial P(n), sampled P(n):")
for n in range(5):
    print(f"  {n}  {binomial[n]:.4f}  {sampled[n]:.4f}")
print(f"Mean number of dopant neighbours: {4 * x:.2f}")
print(f"False estimate 1 - 4x: {1 - 4 * x:.2f}")
print(f"x for {oxide_percent} mol% M2O3: {x_oxide:.4f}")
print(f"f0 for {oxide_percent} mol% M2O3: {(1 - x_oxide)**4:.4f}")
print(f"Vacant fraction of oxygen sites v: {v:.3f}")
print("Dopant-free fraction of oxygen ions, formula and counted:")
print(f"  vacancies random: {f0:.4f}  {vacancies_random:.4f}")
print(f"  all beside dopants: {ion_upper:.4f}  {beside_dopants:.4f}")
print(f"  all away from dopants: {ion_lower:.4f}  "
      f"{away_from_dopants:.4f}")
print(f"Trial pair energy, magnitude: {pair_energy:.2f} eV")
print(f"Freeze-in temperature: {freeze_temperature:.0f} K")
print(f"Thermal energy kT: {thermal_energy:.4f} eV")
print(f"Ratio W/kT, magnitude: {w_trial:.3f}")
print(f"Relative slope -6x^2, formula: {slope_formula:.3f}")
print(f"Relative slope, Monte Carlo: {slope_mc:.3f}")
print("Dopant-free site fraction, first order and Monte Carlo:")
print(f"  repulsion: {repel_linear:.3f}  {repel_mc:.3f}")
print(f"  attraction: {attract_linear:.3f}  {attract_mc:.3f}")
print("OK")
```

Running it gives:

```
Cell edge, rough input: 0.54 nm
Nearest cations per oxygen site: 4
Nearest oxygen-cation distance: 0.234 nm
Next oxygen-cation distance: 0.448 nm
Dopant fraction of cations x: 0.20
Dopant-free fraction f0, large crystal: 0.4096
Enumeration, 4 dopants on 32 cations:
  placements: 35960
  dopant-free fraction: 0.5694
  large-crystal formula at x = 1/8: 0.5862
Finite crystal, 100 dopants on 500 cations: 0.4084
Dopant neighbours n, binomial P(n), sampled P(n):
  0  0.4096  0.4092
  1  0.4096  0.4095
  2  0.1536  0.1539
  3  0.0256  0.0258
  4  0.0016  0.0016
Mean number of dopant neighbours: 0.80
False estimate 1 - 4x: 0.20
x for 20 mol% M2O3: 0.3333
f0 for 20 mol% M2O3: 0.1975
Vacant fraction of oxygen sites v: 0.050
Dopant-free fraction of oxygen ions, formula and counted:
  vacancies random: 0.4096  0.4080
  all beside dopants: 0.4312  0.4296
  all away from dopants: 0.3785  0.3769
Trial pair energy, magnitude: 0.03 eV
Freeze-in temperature: 1500 K
Thermal energy kT: 0.1293 eV
Ratio W/kT, magnitude: 0.232
Relative slope -6x^2, formula: -0.240
Relative slope, Monte Carlo: -0.239
Dopant-free site fraction, first order and Monte Carlo:
  repulsion: 0.387  0.390
  attraction: 0.432  0.436
OK
```
